\section*{Trap-Filled-Limit Voltage of a Thin Interconnect Dielectric}

\section{Problem}

An insulating film of thickness $d=20$ nm and relative permittivity $k=3$ lies between two plane metal electrodes. It holds $N=10^{18}$ electron traps per cubic centimetre, spread uniformly and initially empty. An empty trap is neutral; a trap that has caught an electron carries the charge $-e$. The cathode can supply as many electrons as the film will take. Find the trap-filled-limit voltage $V_{\rm TFL}$: the voltage at which the injected charge just fills all the traps, with negligible free charge left over.

\section{A tempting solution}

The filled traps hold the charge per area
\begin{equation}
Q=eNd=(1.602\times10^{-19}\,{\rm C})(10^{24}\,{\rm m^{-3}})(20\times10^{-9}\,{\rm m})=0.3204\ \mu{\rm C/cm^2}.
\end{equation}
The two electrodes form a capacitor with capacitance per area
\begin{equation}
C=\frac{k\varepsilon_0}{d}=0.1328\ \mu{\rm F/cm^2}.
\end{equation}
A capacitor that holds the charge $Q$ has the voltage $Q/C$, so
\begin{equation}
V\stackrel{?}{=}\frac{Q}{C}=\frac{eNd^2}{k\varepsilon_0}=\frac{0.3204}{0.1328}\ {\rm V}=2.41\ {\rm V}.
\end{equation}
The units are right, and so is the dependence on $N$, $d$ and $k$. The number is wrong.

\section{Where the fault lies}

The relation $V=Q/C$ belongs to a capacitor whose charges $-Q$ and $+Q$ sit on the two plates. Every field line then crosses the whole distance $d$. Here the negative charge is spread through the film. Put the cathode at $x=0$ and the anode at $x=d$. If no field reaches the cathode, a field line that ends on a trap at $x$ comes from the anode and crosses the distance $d-x$.

A thin layer between $x$ and $x+dx$ holds the charge $eN\,dx$ per area. It produces the field $eN\,dx/(k\varepsilon_0)$ between itself and the anode, and so contributes
\begin{equation}
dV=\frac{eN}{k\varepsilon_0}(d-x)\,dx
\label{eq:layer}
\end{equation}
to the voltage. The tempting solution replaces $d-x$ by $d$ for every layer. The average of $d-x$ over a uniform film is $d/2$, so that solution is too large by a factor of two.

The value of 2.41 V does describe a possible state of the filled film, but one with a field left over at the cathode. The next section shows how large that field is.

\section{The right solution}

\subsection{Field and voltage}

Write $\varepsilon=k\varepsilon_0$. The anode is positive, so the electric field points from anode to cathode: its $x$ component is $E_x=-F$, where $F$ is positive when the field drives electrons towards the anode. With all traps filled and free charge neglected, the charge density is $-eN$, and Gauss's law reads
\begin{equation}
\frac{dE_x}{dx}=-\frac{eN}{\varepsilon}
\qquad\Longrightarrow\qquad
\frac{dF}{dx}=\frac{eN}{\varepsilon}.
\end{equation}
The two minus signs cancel, and $F$ grows towards the anode. Integration from the cathode, where the field is $F_c$, gives
\begin{equation}
F(x)=F_c+\frac{eNx}{\varepsilon}.
\label{eq:field}
\end{equation}
The voltage is the potential of the anode minus that of the cathode:
\begin{equation}
V=-\int_0^d E_x\,dx=\int_0^dF\,dx=F_cd+\frac{eNd^2}{2\varepsilon}.
\label{eq:general}
\end{equation}

The value of $F_c$ is a matter of physics. A cathode with an ample supply of electrons sends them in as long as a field draws them inwards. The injected charge weakens the field at the cathode, and in the drift picture the process stops when that field has vanished. This is the space-charge limit, $F_c=0$. Hence
\begin{equation}
V_{\rm TFL}=\frac{eNd^2}{2k\varepsilon_0}.
\label{eq:vtfl}
\end{equation}
Integrating Eq.~(\ref{eq:layer}) from $0$ to $d$ gives the same result.

\subsection{Numbers}

In SI units $N=10^{24}\ {\rm m^{-3}}$ and $d^2=4\times10^{-16}\ {\rm m^2}$, so
\begin{align}
eNd^2&=6.409\times10^{-11}\ {\rm C/m},\\
2k\varepsilon_0&=2\times3\times8.854\times10^{-12}\ {\rm F/m}=5.313\times10^{-11}\ {\rm F/m},\\
V_{\rm TFL}&=\frac{6.409}{5.313}\ {\rm V}=1.206\ {\rm V}\approx1.2\ {\rm V}.
\end{align}
A finite-difference solution of Poisson's equation for the same film, with the potentials of both electrodes fixed and the voltage varied until the cathode field vanishes, also gives 1.206 V.

The mean field is $V_{\rm TFL}/d=0.60$ MV/cm. The field at the anode is $eNd/\varepsilon=1.21$ MV/cm, twice the mean, because the field rises linearly from zero.

The tempting answer can now be read correctly. Setting $V=2V_{\rm TFL}$ in Eq.~(\ref{eq:general}) gives $F_c=V_{\rm TFL}/d=0.60$ MV/cm. At 2.41 V the filled film still has a strong field at its cathode, and an injecting contact would push further electrons into it.

Equation (\ref{eq:vtfl}) also shows how the answer scales. With $N$ and $k$ held fixed, half the thickness gives a quarter of the voltage, since there is half the charge at half the average distance from the anode.

\section{Why the current rises at this voltage}

The voltage matters because, in the drift model, the current climbs steeply there. Let $n$ be the density of free electrons and $\mu$ their mobility. The steady current density $J=e\mu nF$ is the same at every $x$. Traps at a single energy, in local balance with the free electrons, hold the density $Nn/(n+n_1)$, where $n_1$ is the free density at which half of them are filled. Deep traps have $\theta=n_1/N\ll1$.

Use the scaled quantities
\begin{equation}
s=\frac xd,\quad w=\frac{\varepsilon F}{eNd},\quad \nu=\frac nN,\quad v=\frac{V}{V_{\rm TFL}},\quad j=\frac{J\varepsilon}{e^2N^2\mu d}.
\end{equation}
Inserting $n=N\nu$ and $F=eNdw/\varepsilon$ in $J=e\mu nF$ gives $j=\nu w$. Gauss's law with free and trapped charge, and the voltage integral, become
\begin{equation}
\frac{dw}{ds}=\nu+\frac{\nu}{\nu+\theta},\qquad \nu=\frac jw,\qquad w(0)=0,\qquad v=2\int_0^1w\,ds.
\label{eq:scaled}
\end{equation}
The factor 2 comes from the $\tfrac12$ in $V_{\rm TFL}$.

\textbf{Low current, $j\ll\theta$.} Except in a thin layer at the cathode, $\nu\ll\theta$: few traps are filled, yet they hold far more charge than the free electrons do. Then $dw/ds\approx\nu/\theta=j/(\theta w)$, so $w\,dw=(j/\theta)\,ds$ and $w=\sqrt{2js/\theta}$. Since $\int_0^1\sqrt s\,ds=\tfrac23$,
\begin{equation}
v=\frac43\sqrt{\frac{2j}{\theta}}
\quad\Longrightarrow\quad
j=\frac{9}{32}\,\theta v^2
\quad\Longrightarrow\quad
J=\frac98\,\theta\varepsilon\mu\frac{V^2}{d^3}.
\end{equation}

\textbf{High current, $j\gg1$.} Now the free charge exceeds the trapped charge, and $dw/ds\approx\nu=j/w$. The same steps with $\theta$ replaced by 1 give $j=\tfrac9{32}v^2$, the law of a film without traps. At equal voltage the two square laws differ by the factor $1/\theta$, and the current has to make up this difference somewhere.

\textbf{Between them, $\theta\ll j\ll1$.} Through most of the film $\theta\ll\nu\ll1$. The traps are nearly full and the free charge is small, so $dw/ds\approx1$, $w\approx s$ and $v\approx1$, whatever the value of $j$. The small corrections show how nearly vertical the curve is. The traps still empty reduce the slope to $dw/ds\approx1-\theta/\nu\approx1-\theta s/j$. Hence $w\approx s-\theta s^2/(2j)$, and $v$ changes by
\begin{equation}
-2\int_0^1\frac{\theta s^2}{2j}\,ds=-\frac{\theta}{3j}.
\end{equation}
The free charge raises the slope to $dw/ds=1+j/w$. Separating variables,
\begin{equation}
s=\int_0^w\frac{w'\,dw'}{w'+j}=w-j\ln\!\left(1+\frac wj\right),
\end{equation}
so to first order $w\approx s+j\ln(1+s/j)$. The resulting change of $v$ is
\begin{equation}
2j\int_0^1\ln\!\left(1+\frac sj\right)ds=2j\left[(1+j)\ln\!\left(1+\frac1j\right)-1\right]\approx2j\left(\ln\frac1j-1\right).
\end{equation}
Together,
\begin{equation}
v\approx1-\frac{\theta}{3j}+2j\left(\ln\frac1j-1\right).
\end{equation}
Both corrections are small while $j$ runs through the wide range from well above $\theta$ to well below 1. The current therefore changes by a large factor while $V$ stays close to $V_{\rm TFL}$.

Numerical integration of Eq.~(\ref{eq:scaled}) bears this out. For $\theta=10^{-4}$ the curve is steepest at $V/V_{\rm TFL}\approx1.008$, where $d\ln J/d\ln V$ reaches about 31. For $\theta=10^{-6}$ the steepest point is at 1.001 and the slope is about 240, against 2 for a square law. In the latter case the current grows by a factor of about $5.5\times10^3$ between $0.9\,V_{\rm TFL}$ and $1.1\,V_{\rm TFL}$.

\section{What a film of 20 nm does to the argument}

\subsection{Heat carries electrons over the barrier}

The drift model leaves out diffusion. To see what this costs, keep all traps filled, neglect free charge as before, and lower the voltage below $V_{\rm TFL}$. Equation (\ref{eq:general}) gives $F_c=-(V_{\rm TFL}-V)/d$, which is negative: near the cathode the field pushes electrons back. With $eN/\varepsilon=2V_{\rm TFL}/d^2$, Eq.~(\ref{eq:field}) vanishes at
\begin{equation}
\frac{x_m}{d}=\frac{1}{2}\left(1-\frac{V}{V_{\rm TFL}}\right).
\end{equation}
The potential relative to the cathode is $\phi(x)=F_cx+V_{\rm TFL}x^2/d^2$. At $x_m$ the first term equals $-2V_{\rm TFL}x_m^2/d^2$, so $\phi(x_m)=-V_{\rm TFL}x_m^2/d^2$. An electron has the energy $-e\phi$ and meets a barrier of height
\begin{equation}
B=\frac{eV_{\rm TFL}}{4}\left(1-\frac{V}{V_{\rm TFL}}\right)^2.
\label{eq:barrier}
\end{equation}

At zero bias $B=1.206/4=0.302$ eV. Take 105 $^\circ$C as a working temperature, so that $k_BT=0.0326$ eV; the barrier is then 9.25 $k_BT$. It falls to one $k_BT$ when
\begin{equation}
V=V_{\rm TFL}\left(1-2\sqrt{\frac{k_BT}{eV_{\rm TFL}}}\right)=0.81\ {\rm V},
\end{equation}
with its top at $x_m=0.164\,d$. These values leave out the image force. At $x_m=3.3$ nm it lowers the electron energy by about 0.04 eV, as much as $k_BT$ itself; with it the top of the barrier lies one $k_BT$ above the band edge of the contact at about 0.67 V and reaches that edge at about 0.8 V. From about 0.7 to 0.8 V upwards the barrier hardly holds thermal electrons back. The sharp rise of the drift model is therefore lost in this thin film: with the traps filled, the current grows gradually over much of the range below 1.2 V. The current with diffusion has not been calculated here, so the shape of the smeared curve remains open. By Eq.~(\ref{eq:vtfl}), $eV_{\rm TFL}/k_BT$ grows as $d^2$ at fixed $N$, $k$ and $T$, so in a thicker film the barrier falls to one $k_BT$ relatively closer to $V_{\rm TFL}$. The steepest part of the curve need not lie there. While the traps are filled and the barrier limits the current, $J\propto e^{-B/k_BT}$ roughly, so $d\ln J/d\ln V\approx(eV/2k_BT)(1-V/V_{\rm TFL})$. This is largest at $V_{\rm TFL}/2$, where it equals $eV_{\rm TFL}/(8k_BT)$: about 4.6 for 20 nm and about 18 for 40 nm.

\subsection{Are the traps empty to begin with?}

Let the trap level lie 1 eV below the conduction band of the film, and let the band edge at the contact lie 0.3 eV above the Fermi level of the metal. Both are round illustrative values. At zero bias with filled traps, the trap level at the top of the barrier lies at
\begin{equation}
0.3+0.302-1.0=-0.40\ {\rm eV}
\end{equation}
relative to the Fermi level. In equilibrium only a fraction $4.9\times10^{-6}$ of the traps there would be empty (with spin factors left out). The filled state is thus consistent with no applied voltage at all: such a contact fills the traps of this thin film by itself, given time. ``Initially empty'' then describes the film before it has come to equilibrium with its contacts. The voltage of 1.2 V still marks the point where the barrier of Eq.~(\ref{eq:barrier}) vanishes (image force left out), but it is no longer a threshold for filling. Even this meaning requires that free electrons be few beside the traps, as they are with a contact barrier of 0.3 eV. A contact with no barrier at all would spill a free charge comparable with the trapped charge into so thin a film, and some barrier would then remain at 1.2 V.

\subsection{A contact that does not inject freely}

If the contact barrier is 2 eV instead, the trap level at the cathode lies 1 eV above the Fermi level, and the equilibrium filling there is $4.7\times10^{-14}$. The traps stay empty unless a strong field forces electrons in. The condition $F_c=0$ is then lost. For scale, take a cathode field of 1 MV/cm and completely filled traps. Equation (\ref{eq:general}) adds $F_cd=2.0$ V, and the voltage becomes 3.2 V. A barrier as high as 2 eV needs more than this: at 1 MV/cm the emission over and through it is far too weak to fill the film in any practical time. About 4 to 5 MV/cm would be required with the free-electron mass in the barrier, and about 3 MV/cm with half of it, which approaches breakdown, and at such fields trapped electrons can also tunnel out into the conduction band, so that complete filling is no longer assured. Of the corrections estimated here this is the largest.

\subsection{Traps near the electrodes}

An electron trapped close to the anode can tunnel out into the metal if its level lies above the Fermi level of the anode, where the metal has empty states. With traps 1 eV deep this is so for a contact barrier of 2 eV. With a barrier of 0.3 eV the trap levels next to the anode lie below its Fermi level, and those traps stay filled. The following estimate is for the high barrier. For a trap depth $E_t=1$ eV and the free-electron mass $m$, the escape time is roughly $t_0e^{2\kappa\delta}$ at distance $\delta$, with $\kappa=\sqrt{2mE_t}/\hbar$ and a rough attempt time $t_0=10^{-13}$ s. Within $t=1$ s the traps are emptied to the depth
\begin{equation}
\delta=\frac{\ln(t/t_0)}{2\kappa}=2.9\ {\rm nm}.
\end{equation}
By Eq.~(\ref{eq:layer}) the missing charge lowers the voltage by $eN\delta^2/(2\varepsilon)$, which is the fraction $(\delta/d)^2=2.1\,\%$ of $V_{\rm TFL}$. The layer takes up 15 \% of the film but counts for little, because its field lines are short. This estimate leaves out the field, which thins the tunnel barrier; a field of 1 to 2 MV/cm near the anode raises the depth to between 3 and 4 nm and the loss to about 3 \%. Above roughly 2.3 MV/cm (for the free-electron mass; about 1.6 MV/cm for half of it) a trapped electron can tunnel into the conduction band within 1 s wherever it sits. The example of 3.2 V above has an anode field of 2.2 MV/cm and is already at this limit, so the estimate does not carry over to the several MV/cm that a barrier of 2 eV needs for injection.

With the same high barrier, traps close to the cathode also lie above its Fermi level and can empty into it. There the field lines are long. If a layer of the same depth $\delta=2.9$ nm is emptied at the cathode while $F_c$ is held fixed, Eq.~(\ref{eq:layer}) gives a loss of $1-(1-\delta/d)^2=27\,\%$ of $V_{\rm TFL}$, or about 0.3 V. For layers of equal depth, the loss at the cathode is thus far greater than the one at the anode. The value of 27 \% is an upper estimate: the field thickens the tunnel barrier towards the cathode, and at 5 MV/cm the trap level falls below the cathode's Fermi level only 2 nm into the film.

The field also helps trapped electrons to escape thermally. If the empty trap attracted the electron like a positive charge, the energy along the easiest path would be $-e^2/(4\pi\varepsilon r)-eFr$. Its maximum lies at $r=\sqrt{e/(4\pi\varepsilon F)}$, where the two terms are equal, and is lower than the zero-field edge by $e\sqrt{eF/(\pi\varepsilon)}$. At the anode this is 0.48 eV. With the free-electron mass in the band density of states, $\theta$ rises from $1.7\times10^{-12}$ to $4.3\times10^{-6}$, still far below 1. A trap that is neutral when empty lacks this long-range attraction, so for the permittivity used the estimate overstates the effect.

\subsection{Few traps, unevenly placed}

The mean trap spacing $N^{-1/3}$ is 10 nm, half the film thickness. A column of area $d^2$ holds on average $M=Nd^3=8$ traps. Spread the charge of each trap evenly over the column. A trap at $x$ then contributes in proportion to $u=1-x/d$, which is uniform between 0 and 1. For independently placed traps the sum has the mean $M\langle u\rangle=M/2$ and the variance $M\langle u^2\rangle=M/3$. The relative scatter is
\begin{equation}
\frac{\sqrt{M/3}}{M/2}=\frac{2}{\sqrt{3M}}=41\,\%,
\end{equation}
or about 0.5 V. The electrodes are equipotentials, so what scatters is the local voltage at which the cathode field would vanish. The estimate is on the high side, because the field of a point charge also spreads into neighbouring columns; with this included, the cathode field averaged over an area $d^2$ scatters by about 29 \% of the mean field of 0.60 MV/cm that the traps produce there. Equation (\ref{eq:vtfl}) gives the average over an area much larger than $d^2$. It may be that current starts first where traps happen to be few; this simple estimate cannot decide that.

\section{The model and a real interconnect}

A permittivity near 3 and a spacing of 20 nm are roughly those of a dense low-permittivity insulator between narrow copper lines. The trap density is a given of the exercise, not a property of a particular material, and the voltage is proportional to it. The anode field of 1.2 MV/cm is about a quarter of a rough breakdown field of 5 MV/cm, so with these numbers and a freely injecting cathode the traps could fill well before breakdown. The assumption most open to doubt is the freely injecting cathode: a metal on a wide-gap insulator usually faces a considerable barrier, and the estimate above shows a shift from 1.2 V to about 3 V for a cathode field of only 1 MV/cm. A barrier of 2 eV would need roughly 3 to 5 MV/cm, depending on the tunnelling mass, which approaches breakdown. A step in a measured current near 1.2 V would therefore not by itself establish a trap density of $10^{18}\ {\rm cm^{-3}}$. The inference needs evidence that the contact injects freely, and in films thick enough for diffusion to matter little, a voltage that grows as $d^2$ when the thickness alone is changed would support it: by Eq.~(\ref{eq:general}), a fixed cathode field adds a term that grows only as $d$. Near 20 nm this test is unreliable even for a freely injecting contact. The voltage at which the barrier has fallen to one $k_BT$ lies below $V_{\rm TFL}$ by $2\sqrt{k_BT\,V_{\rm TFL}/e}$, which also grows only as $d$, so the measured onset need not follow $d^2$.

\section*{Table of computed values}
\begin{verbatim}
Thickness: 20 nm
Relative permittivity: 3
Trap density: 1e+18 cm^-3
Elementary charge: 1.602e-19 C
Vacuum permittivity: 8.854e-12 F/m
Film permittivity: 2.656e-11 F/m
Trap density in SI: 1e+24 m^-3
Thickness squared: 4e-16 m^2
Numerator e N d^2: 6.409e-11 C/m
Denominator 2 k eps0: 5.313e-11 F/m
V_TFL from formula: 1.206 V
V_TFL from Poisson solution: 1.206 V
Trapped sheet charge: 0.3204 uC/cm2
Capacitance per area: 0.1328 uF/cm2
Mean field at V_TFL: 0.6032 MV/cm
Anode field at V_TFL: 1.206 MV/cm
Rough breakdown field: 5 MV/cm
Anode field / breakdown field: 0.2413
theta 1e-04: steepest at V/V_TFL: 1.007
theta 1e-04: largest dlnJ/dlnV: 30.7
theta 1e-06: steepest at V/V_TFL: 1.001
theta 1e-06: largest dlnJ/dlnV: 237
J(1.1 V_TFL)/J(0.9 V_TFL), theta 1e-06: 5.5e+03
Temperature: 378.1 K
Thermal energy kT: 0.03259 eV
Filled-trap barrier at zero bias: 0.3016 eV
That barrier / kT: 9.25
Voltage where barrier is one kT: 0.81 V
Place x/d of that barrier: 0.164
Rough trap depth: 1 eV
Injecting contact barrier: 0.3 eV
Empty fraction at barrier top, zero bias: 4.9e-06
Blocking contact barrier: 2 eV
Filled fraction at blocking cathode: 4.7e-14
Assumed field at blocking cathode: 1 MV/cm
Extra voltage from that field: 2 V
Tunnelling attempt time: 1e-13 s
Waiting time: 1 s
Depth emptied at anode: 2.92 nm
Voltage loss from emptied layer: 2.1 %
Poole-Frenkel lowering at anode: 0.481 eV
theta without lowering: 1.7e-12
theta at anode, upper bound: 4.3e-06
Mean trap spacing: 10 nm
Traps in a column of area d^2: 8
Relative local scatter of V: 40.8 %
Local scatter of V: 0.49 V
\end{verbatim}
